# How vibrational mixing entropy lowers an alloy's critical temperature

## Problem

An alloy \(A_{1-x}B_x\) mixes on one sublattice. Its enthalpy of mixing per mixing site is \(\Omega x(1-x)\), with \(\Omega=0.26\) eV. Besides the entropy of random arrangement, there is a vibrational mixing entropy \(s\,k_Bx(1-x)\) per mixing site, with \(s=0.5\).

(a) Show that the vibrational term lowers the critical temperature of unmixing to about 1210 K.

(b) Find how the term changes the miscibility gap at 1050 K.

(c) Estimate how far the answer to (a) moves when the main simplifications are relaxed.

The value of \(\Omega\) is roughly typical of \(\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{N}\), the alloy of blue and green light emitters. There \(A\) is Ga, \(B\) is In, and a mixing site is a cation site. The temperature in (b) is a rough growth temperature for this alloy.

## Hints

1. Write the free energy of mixing per site and collect everything proportional to \(x(1-x)\). What does the interaction energy become?
2. A homogeneous alloy is stable against every separation into two phases if its free energy is a convex function of \(x\). At which composition does convexity fail first on cooling?
3. For (b), use the symmetry \(x\leftrightarrow 1-x\). What must be the slope of the common tangent?
4. For (c), ask what each simplification does to the curvature of the free energy, since the curvature decides the critical temperature.

## Solution

### The free energy and its assumptions

Place the two species at random on \(N\) sites. The number of arrangements is \(N!/\{[(1-x)N]!\,(xN)!\}\), and Stirling's formula gives the configurational entropy per site

\[
S_c=-k_B\,[x\ln x+(1-x)\ln(1-x)].
\]

Random occupation is the mean-field assumption: the interaction does not bias which neighbours an atom has. The free energy of mixing per site, measured from the separated pure components, is then

\[
G=\Omega x(1-x)+k_BT[x\ln x+(1-x)\ln(1-x)]-T s k_Bx(1-x).
\]

Both \(\Omega\) and \(s\) are taken as independent of \(T\) and \(x\), and the separated phases are taken as free of mutual strain.

The form of the last term can be traced to the vibrations. A classical harmonic mode of frequency \(\omega\) has the partition function \(k_BT/\hbar\omega\), hence the free energy \(k_BT\ln(\hbar\omega/k_BT)\). Minus its temperature derivative is the entropy

\[
S_\omega=k_B\left[1-\ln\frac{\hbar\omega}{k_BT}\right].
\]

In a III-V alloy each mixing site carries one cation and one anion, so it has six modes. Subtracting the entropies of the pure components, weighted by \(1-x\) and \(x\), removes the constants and every part of \(\ln\omega\) that is linear in \(x\). Only the bending of \(\ln\omega\) survives. If its average over the six modes bends by \(-(s/6)x(1-x)\), the mixing entropy is

\[
-k_B\cdot 6\cdot\left[-\frac{s}{6}x(1-x)\right]=s k_Bx(1-x).
\]

A positive \(s\) therefore means that the alloy is softer than the average of its components. At \(x=1/2\) the value \(s=0.5\) needs \(\ln\omega\) to be lower by \(0.125/6=0.021\), a softening of about 2%.

The enthalpy is unaffected. Since \(G\) is linear in \(T\), \(H=G-T\,\partial G/\partial T=\Omega x(1-x)\). This agrees with equipartition: a classical mode has the mean energy \(k_BT\) whatever its frequency.

### (a) The critical temperature

Collecting terms gives an effective interaction that weakens on heating:

\[
G=\Omega_{\rm eff}\,x(1-x)+k_BT[x\ln x+(1-x)\ln(1-x)],\qquad
\Omega_{\rm eff}=\Omega-sk_BT.
\]

The first derivative of the bracket is \(\ln x+1-\ln(1-x)-1=\ln[x/(1-x)]\), and the second is \(1/x+1/(1-x)=1/[x(1-x)]\). The second derivative of \(x(1-x)\) is \(-2\). Hence

\[
G''=\frac{k_BT}{x(1-x)}-2\Omega_{\rm eff}.
\]

Because \(x(1-x)\le 1/4\), with equality at \(x=1/2\), the smallest curvature is

\[
G''(1/2)=4k_BT-2\Omega+2sk_BT=(4+2s)k_BT-2\Omega .
\]

A mixture of two phases has a free energy on the chord joining their points on the curve \(G(x)\). If \(G''\ge0\) everywhere, no chord lies below the curve and unmixing cannot lower the free energy. If \(G''(1/2)<0\), a short chord across \(x=1/2\) does lie below it, and the alloy can unmix. For \(s>-2\) the smallest curvature rises with \(T\), so the change happens at one temperature:

\[
T_c=\frac{\Omega}{(2+s)k_B}.
\]

With \(k_B=8.6173\times10^{-5}\) eV/K,

\[
T_c=\frac{0.26}{2.5\times8.6173\times10^{-5}}\ \mathrm{K}=1207\ \mathrm{K}\approx1210\ \mathrm{K},
\]

or about 934 °C. Without the vibrational term the divisor is \(2k_B\) and the result is 1509 K. The lowering is 302 K, which proves the statement within this model.

The vibrational entropy at \(x=1/2\) is \(0.125\,k_B\), or 18% of the configurational \(0.693\,k_B\). The critical temperature depends on curvatures instead. These are \(-4k_B\) for the configurational entropy and \(-2sk_B=-k_B\) for the vibrational one, a ratio of 25%.

The relative lowering is nevertheless 20%:

\[
1-\frac{2}{2+s}=\frac{s}{2+s}=0.20 .
\]

The leading term for small \(s\) is \(s/2\), or 25%. It evaluates the entropy contribution \(sk_BT\) at the old critical temperature, whereas the transition occurs at the new, lower one. There \(k_BT_c=0.104\) eV, so the interaction is reduced by \(0.5\times0.104=0.052\) eV to 0.208 eV, which equals \(2k_BT_c\) as required.

A negative \(s\), meaning a stiffer alloy, would raise \(T_c\).

The counting convention matters. If \(0.5k_B\) were a value per atom, with two atoms per mixing site, then \(s=1\) and \(T_c=\Omega/(3k_B)\approx1006\) K.

### (b) The miscibility gap at 1050 K

Below \(T_c\) the coexisting compositions share a common tangent. Since \(G(x)=G(1-x)\), the two minima have equal height and the tangent is horizontal. Setting \(G'=0\) gives

\[
\Omega_{\rm eff}(1-2x)+k_BT\ln\frac{x}{1-x}=0
\quad\Longrightarrow\quad
\ln\frac{1-x}{x}=W(1-2x),
\]

with \(W=\Omega_{\rm eff}/k_BT=\Omega/k_BT-s\). Put \(m=1-2x\). The left side becomes \(\ln[(1+m)/(1-m)]=2\,\mathrm{artanh}\,m\), so the condition is \(2\,\mathrm{artanh}\,m=Wm\). For \(m>0\) the left side starts with slope 2, steepens, and diverges at \(m=1\). It therefore meets the line \(Wm\) at a nonzero \(m\) if and only if \(W>2\). The limit \(W=2\) reproduces the critical temperature.

The spinodal bounds the region where even a small composition fluctuation lowers the free energy. From \(G''=0\), \(x(1-x)=1/(2W)\), so

\[
x_s=\frac12\pm\sqrt{\frac14-\frac1{2W}} .
\]

At 1050 K, \(k_BT=0.09048\) eV and \(\Omega/k_BT=2.874\).

- Without vibrations, \(W=2.874\). The coexisting phases have \(x=0.084\) and \(0.916\); the spinodal lies at \(0.224\) and \(0.776\).
- With vibrations, \(W=2.374\). The coexisting phases have \(x=0.179\) and \(0.821\); the spinodal lies at \(0.302\) and \(0.698\).

At this fixed temperature the equilibrium solubility of \(B\) in \(A\) thus roughly doubles, by a factor 2.1. In the dilute limit the factor would be smaller. For \(x\ll1\) the tangent condition becomes \(\ln(1/x)\approx W\), so

\[
x\approx e^{-\Omega/k_BT}\,e^{s},
\]

and vibrations multiply the solubility by \(e^{0.5}=1.65\). The excess over 1.65 arises because 1050 K is not in the dilute regime: the approaching critical point makes the boundary more sensitive to \(W\). For the same reason these boundaries are sensitive to the mean-field assumption. The pair approximation of the first variation moves the boundary with vibrations from 0.179 to about 0.25, and in the simulated nearest-neighbour model quoted there \(T_c\) lies just below 1050 K, so that no gap remains at this temperature.

### (c) How firm is 1210 K?

**Inputs.** From the formula, raising \(\Omega\) by 0.01 eV raises \(T_c\) by 46 K, and raising \(s\) from 0.5 to 0.6 lowers it by about 46 K. The third digit of 1210 K therefore belongs to the posed inputs and not to a real alloy.

**Quantum vibrations.** A quantum mode has the free energy \(k_BT\ln[2\sinh(u/2)]\), with \(u=\hbar\omega/k_BT\). For small \(u\), \(2\sinh(u/2)\approx u(1+u^2/24)\), so the leading correction to the classical result is \(k_BTu^2/24\). Let \(L=\ln\omega\). Then \(u'=uL'\) and \((u^2)''=u^2(2L''+4L'^2)\), and the curvature gains \(k_BTQ\) with

\[
Q=\sum_{\rm modes}\frac{u^2}{12}\,(L''+2L'^2).
\]

The critical condition becomes \((4+2s+Q)k_BT=2\Omega\), hence \(\delta T_c\approx-T_cQ/(4+2s)\).

As a rough spectrum, take three modes at 25 meV and three at 80 meV for GaN, and 18 and 65 meV for InN. Let \(\ln\omega\) interpolate linearly, apart from the same bend \(-(s/6)x(1-x)\) in every mode. Then \(L''=s/3\), and at \(x=1/2\) the slope is \(L'=\ln(\omega_B/\omega_A)\). This gives \(Q=0.033\) and

\[
\delta T_c\approx-\frac{1207\times0.033}{5}\ \mathrm{K}\approx-8\ \mathrm{K}.
\]

The full quantum free energy gives the same shift to the nearest kelvin. Placing the bend only in the low or only in the high modes, or using somewhat higher optical energies, gives shifts between about \(-4\) and \(-16\) K. The classical treatment is adequate here.

**Asymmetry.** Let the interaction depend on composition as \(\Omega[1+a(1-2x)]\). The added function \(x(1-x)(1-2x)=x-3x^2+2x^3\) has the second derivative \(-6(1-2x)\). With \(y=1-2x\) and \(x(1-x)=(1-y^2)/4\), the condition \(G''=0\) for \(s=0.5\) reads

\[
k_BT\left[\frac{4}{1-y^2}+1\right]=2\Omega(1+3ay).
\]

For small \(y\) the bracket is \(5+4y^2\), so \(T/T_c\approx1+3ay-\tfrac45y^2\), where \(T_c\) is the symmetric value. The new critical temperature is the maximum over \(y\). It lies at \(y=15a/8\) and exceeds the old one by the fraction \(45a^2/16\). For an assumed \(a=0.1\) this is 2.8%, or 34 K; maximizing without the expansion gives 32 K. The critical composition moves to \(x\approx0.41\).

**Random occupation.** The first variation lets the interaction bias which neighbours an atom has. In the pair approximation used there, \(T_c\) falls by 84 K. This is an underestimate: Monte Carlo simulation of the same nearest-neighbour model puts the fall near 180 K, the largest of the three model corrections estimated here for strain-free phases, given the assumed \(a=0.1\); the asymmetry shift would match it in size only near \(a\approx0.27\).

**The real alloy.** For InGaN, \(\Omega=0.26\) eV is a rough typical value, while \(s=0.5\) is the posed value; a prediction would need the phonons of the alloy and of both nitrides. For thin layers grown in registry with GaN, the assumption that fails most severely is freedom from strain. The second variation shows that the coherency strain removes the transition for flat layers, and that relaxation at a free surface can bring it back only well below growth temperatures in the same elastic model. So 1210 K must not be used as a growth limit for such layers. It refers to bulk phases that separate without coherency strain.

## Variation 1: neighbours that are not random

*Replace random occupation by the pair approximation with \(z=12\) nearest neighbours, the number on the cation sublattice of wurtzite. What is \(T_c\)?*

Let \(q\) be the probability that a given bond is \(AB\) in that order; \(BA\) has the same probability. Then \(p_{AA}=1-x-q\) and \(p_{BB}=x-q\). Assign the whole effective interaction to unlike nearest-neighbour pairs, so that the energy term is \(\Omega_{\rm eff}q\). It reduces to the earlier one when \(q=x(1-x)\).

For the entropy, start from independent sites with entropy \(S_1=S_c\) each. Each of the \(z/2\) bonds per site changes this by \(S_2-2S_1\), where \(S_2=-k_B\sum p\ln p\) is the pair entropy. The total is \((z/2)S_2-(z-1)S_1\). This treats bonds as if they formed no closed loops. Thus

\[
\frac{G}{k_BT}=Wq+\frac z2\left[2q\ln q+p_{AA}\ln p_{AA}+p_{BB}\ln p_{BB}\right]
-(z-1)[x\ln x+(1-x)\ln(1-x)].
\]

Stationarity in \(q\) gives

\[
W+\frac z2\ln\frac{q^2}{p_{AA}p_{BB}}=0 .
\]

Because \(G\) is stationary in \(q\), its first derivative in \(x\) comes from the explicit \(x\) alone:

\[
\frac{G'}{k_BT}=\frac z2\ln\frac{p_{BB}}{p_{AA}}-(z-1)\ln\frac{x}{1-x}.
\]

At \(x=1/2\), symmetry makes \(dq/dx=0\) and \(p_{AA}=p_{BB}=\tfrac12-q\). Differentiating once more and setting the result to zero,

\[
\frac{z}{\tfrac12-q}-4(z-1)=0
\quad\Longrightarrow\quad
\tfrac12-q=\frac{z}{4(z-1)},\qquad q=\frac{z-2}{4(z-1)} .
\]

The stationarity condition is now \(W=-z\ln[q/(\tfrac12-q)]=z\ln[z/(z-2)]\). With \(W=\Omega/k_BT-s\),

\[
T_c=\frac{\Omega}{k_B\{z\ln[z/(z-2)]+s\}} .
\]

For \(z\to\infty\) the logarithmic term tends to 2 and the mean-field result returns. For \(z=12\) it is \(12\ln1.2=2.188\), and \(T_c\approx1123\) K, which is 84 K below the mean-field value. At the critical point \(q=10/44=0.227\) instead of 0.25: like atoms already gather before the alloy unmixes, which lowers the energy of the mixed state.

The vibrational term still acts in the same direction. Its relative effect is \(0.5/2.688=19\%\), close to the mean-field 20%. These numbers depend on tying the vibrational term to unlike pairs; if it is kept as \(sk_Bx(1-x)\), independent of \(q\), the pair approximation gives about 1076 K and a relative effect of 22%. The shift of 84 K belongs to the pair approximation, which ignores closed loops of bonds. Close-packed lattices have many of them. Monte Carlo simulation of the same nearest-neighbour model on the face-centred cubic lattice, which also has \(z=12\), gives a critical \(W\approx2.45\) instead of 2.188, hence \(T_c\approx1020\) K. The pair approximation thus finds the right direction but less than half of the lowering. Longer-ranged interactions would change the value again. In InGaN the mixing enthalpy comes mainly from the size mismatch of Ga and In, which acts through long-ranged strain, so the nearest-neighbour model fixes neither the sign of the local order nor the size of the shift in the real alloy.

## Variation 2: phases that remain coherent

*Let the alloy separate into flat layers that keep one common in-plane lattice. Does a critical temperature remain?*

Assume isotropic linear elasticity, equal elastic constants in all layers, and a lattice constant linear in \(x\). Let \(\eta\) be the relative misfit between the pure components and \(x_0\) the mean composition. A layer of composition \(x_i\) forced to the mean lattice has the in-plane strain \(\varepsilon=-\eta(x_i-x_0)\). The mean lattice is the best common choice, because it minimizes the average of \(\varepsilon^2\).

The layers are free to relax along their normal, so the normal stress vanishes. Hooke's law for equal in-plane stresses \(\sigma\) reads \(\varepsilon=(\sigma-\nu\sigma)/E\), hence \(\sigma=Y\varepsilon\) with \(Y=E/(1-\nu)\). The two in-plane directions together store the energy density \(2\times\tfrac12\sigma\varepsilon=Y\varepsilon^2\). With the volume \(V\) per site, the layer's free energy per site is

\[
G_{\rm coh}(x_i)=G(x_i)+B(x_i-x_0)^2,\qquad B=Y\eta^2V .
\]

The added curvature is \(2B\), so the smallest total curvature is \((4+2s)k_BT-2(\Omega-B)\). If \(B<\Omega\), the critical temperature is \((\Omega-B)/[(2+s)k_B]\). If \(B>\Omega\), the curvature is positive at every temperature and coherent unmixing does not occur in this model.

Rough values for the nitrides are \(a=0.319\) nm for GaN and 0.354 nm for InN, \(c/a=1.62\), \(E=260\) GPa and \(\nu=0.25\). They give \(\eta=0.035/0.3365=0.104\) and \(Y=260/0.75=347\) GPa. The wurtzite cell has base area \((\sqrt3/2)a^2\), height \(c\) and two cations, so with the mean \(a\), \(V=(\sqrt3/4)a^2c=0.0267\) nm³. Then

\[
B=\frac{(347\times10^9)(0.104)^2(0.0267\times10^{-27})}{1.602\times10^{-19}}\ \mathrm{eV}\approx0.63\ \mathrm{eV}.
\]

This exceeds \(\Omega\) by about 0.37 eV. The elastic estimate would have to be too large by a factor 2.4 before a coherent transition appeared, so its rough inputs do not decide the outcome. A layer locked to a thick substrate of composition \(x_{\rm sub}\) has \(B(x-x_{\rm sub})^2\) instead, with the same curvature and the same conclusion, as long as the composition varies only along the normal. Variations within the plane can relax part of their strain at a free surface. In isotropic elasticity the most favourable one, which decays with depth, costs only \(B(1-\nu)/2\approx0.235\) eV: it leaves only the stress along the crests of the composition wave, which stores \(E\varepsilon^2/2\) instead of \(E\varepsilon^2/(1-\nu)\). This is slightly below \(\Omega\), so with these inputs unmixing near the surface becomes possible at low temperature. The margin is within the spread of the inputs: hexagonal elastic constants give about 0.30 eV for GaN, which is above \(\Omega\), and about 0.14 eV for InN. The small difference of two rough energies does not fix that temperature, and the classical vibrational entropy fails when it is low. But even half the cost would give only about 660 K, still well below the growth temperature.

Unmixing can also return if the misfit between the two phases themselves is relieved, for example by dislocations at their interfaces. Dislocations between the layer and its substrate are not enough: they change the common in-plane lattice but leave the added curvature \(2B\). The strain-free value of 1210 K is approached only as the relief between the phases becomes complete. All of this assumes equilibrium and a flat surface; growth kinetics and surface roughening are left out, so the result does not imply that real layers are uniform in composition.

The numerical output lists the values for the pair approximation and for the flat layers.

## Numbers as computed

```
Boltzmann constant: 8.617333e-05 eV/K
Interaction Om: 0.26 eV per mixing site
Vibrational coefficient s: 0.50 k_B per mixing site
Tc without vibrational entropy: 1508.6 K
Tc with vibrational entropy: 1206.9 K = 933.7 deg C
Lowering of Tc: 301.7 K
Relative lowering of Tc: 20.00 %
First-order estimate of lowering: 25.00 %
k_B Tc: 0.1040 eV
Effective interaction at Tc: 0.2080 eV
Configurational entropy at x=1/2: 0.6931 k_B
Vibrational mixing entropy at x=1/2: 0.1250 k_B
Mean mode softening at x=1/2: 2.06 %
Tc if 0.5 k_B were per atom, two atoms/site: 1005.7 K
Growth temperature: 1050 K
k_B T at growth: 0.09048 eV
Om_eff/(k_B T) at growth, without vibrations: 2.8735
Binodal x at growth, without vibrations: 0.0838, 0.9162
Spinodal x at growth, without vibrations: 0.2243, 0.7757
Om_eff/(k_B T) at growth, with vibrations: 2.3735
Binodal x at growth, with vibrations: 0.1787, 0.8213
Spinodal x at growth, with vibrations: 0.3017, 0.6983
Phonon energies, GaN-like (3 modes each): 25, 80 meV
Phonon energies, InN-like (3 modes each): 18, 65 meV
Quantum curvature term Q at Tc: 0.0330
Tc with quantum vibrations: 1198.9 K
Quantum shift, numerical: -7.93 K
Quantum shift, leading formula: -7.96 K
Neighbours z in pair approximation: 12
Tc in pair approximation: 1122.5 K
Shift from pair short-range order: -84.3 K
Assumed interaction asymmetry a: 0.10
Tc with asymmetry: 1238.9 K
Shift from asymmetry: 32.1 K
Lattice constants a, GaN and InN: 0.319, 0.354 nm
Ratio c/a: 1.62
Relative lattice misfit: 0.1040
Young modulus: 260 GPa; Poisson ratio: 0.25
Biaxial modulus: 346.7 GPa
Volume per cation: 0.02673 nm^3
Coherency coefficient B: 0.626 eV per mixing site
Om - B for coherent unmixing: -0.366 eV
```
